THE GELL-MANN–LOW–SUCHER LEVEL-SHIFT FORMULA

1. Premises

The shift of a bound level can be obtained from one diagonal element of an S matrix if the interaction is switched on and off slowly. We derive this from four premises. We set ħ = 1, so that rates and frequencies are energies.

Premise 1 (Furry picture). The unperturbed Hamiltonian H₀ describes free photons together with electrons and positrons in the static field of a nucleus. The electron field is expanded in solutions of the Dirac equation with the nuclear potential included, so the binding belongs to H₀. The remaining interaction V is Hermitian and, in the Schrödinger picture, independent of time. In Coulomb gauge it consists of the instantaneous Coulomb interaction between the charges and the coupling V_T = −∫ j·A d³x of the current j to the transverse photon field A. We write

H = H₀ + λV,

where λ is a real parameter whose physical value is 1.

Premise 2 (regularisation). We keep a finite number of modes and put a cap on the photon number. Then H₀ and V are finite Hermitian matrices. All limits below are taken at fixed cutoffs.

Premise 3 (isolated level). The reference state |a⟩ is normalised and obeys H₀|a⟩ = E_a|a⟩. We work among the states that share with |a⟩ the quantum numbers conserved by both H₀ and V. In this space every other eigenstate |b⟩ of H₀ has

ω_b = E_b − E_a ≠ 0.

For small λ the matrix H then has one eigenvalue E(λ) that starts at E_a and is analytic in λ. The level shift is ΔE = E(λ) − E_a.

Premise 4 (switching). We replace λV by λ exp(−ε|t|) V with ε > 0. The Hamiltonian equals H at t = 0 and tends to H₀ in the remote past and future.

Let S be the evolution operator of the interaction picture from t = −∞ to t = +∞. We abbreviate ⟨a|X|a⟩ as ⟨X⟩, ⟨a|V|b⟩ as V_ab and ∂/∂λ as ∂_λ. The statement to be proved is

ΔE = lim(ε→0) (iε/2) λ∂_λ ln⟨S⟩,   (1)

with λ set to 1 after the differentiation.

2. The switched evolution

In the interaction picture the perturbation is V_I(t) = exp(iH₀t) V exp(−iH₀t). The evolution operator U(t,t′) equals 1 at t = t′ and obeys

i ∂U(t,t′)/∂t = λ exp(−ε|t|) V_I(t) U(t,t′),
i ∂U(t,t′)/∂t′ = −λ exp(−ε|t′|) U(t,t′) V_I(t′).   (2)

Integrating the first equation and substituting the result into itself gives the Dyson series

U(t,t′) = Σ_k (−iλ)^k ∫ dt₁…dt_k exp[−ε(|t₁| + … + |t_k|)] V_I(t₁)…V_I(t_k).   (3)

The integration region is t > t₁ > … > t_k > t′, and the term with k = 0 is 1.

The switching function has the integral 2/ε over the whole time axis, and one time ordering takes the fraction 1/k! of the k-fold integral of the switching functions. The norm of the kth term is therefore at most (2|λ|‖V‖/ε)^k/k!. For every ε > 0 the series converges, even with infinite limits, and may be differentiated term by term in λ. We define

U₋ = U(0,−∞),   U₊ = U(∞,0),
S = U₊U₋ = 1 + λS₁ + λ²S₂ + …

Predict: suppose that |a⟩ is also an eigenstate of V, so that ΔE = λV_aa. What is ⟨S⟩, and does it have a limit as ε → 0?

Answer. Each V_I(t) acts on |a⟩ as the number V_aa, and (3) sums to

⟨S⟩ = exp(−2iλV_aa/ε).

For λV_aa ≠ 0 this phase factor turns without end as ε → 0 and has no limit. Its logarithm is −2iλV_aa/ε. The operation λ∂_λ leaves that logarithm unchanged, and multiplication by iε/2 gives λV_aa. So (1) holds in this case. In general V mixes |a⟩ with other states, and we need an equation that connects λ∂_λ with the Hamiltonian.

3. A shift in time is a change of coupling

Predict: at negative times the coupling is λ exp(εt). If every time in (3) is shifted by the same amount θ, which change of λ has the same effect on the switching factors?

Answer. The change is λ → λ exp(εθ). To use it, take θ ≤ 0, write down (3) for U(θ,−∞), and substitute t_j = t_j′ + θ in every integral. The upper limit becomes 0. Each of the k switching factors gains a factor exp(εθ), which joins one of the k factors λ. Each interaction becomes

V_I(t_j′ + θ) = exp(iH₀θ) V_I(t_j′) exp(−iH₀θ).

The exponentials between neighbouring interactions cancel and the outer two remain. With the coupling shown as the argument of U₋,

U(θ,−∞) = exp(iH₀θ) U₋(λ exp(εθ)) exp(−iH₀θ).   (4)

Now differentiate with respect to θ and let θ rise to 0. The left side follows from (2) and the right side from the product and chain rules:

−iλV U₋ = i(H₀U₋ − U₋H₀) + ε λ∂_λU₋.

Multiply by i and combine H₀ with λV:

iε λ∂_λU₋ = H U₋ − U₋H₀.   (5)

Predict: what is the corresponding equation for U₊? Decide on which side of U₊ the full Hamiltonian stands, and whether ε changes sign.

Answer. At positive times the coupling is λ exp(−εt). The same substitution, now with θ ≥ 0, gives

U(∞,θ) = exp(iH₀θ) U₊(λ exp(−εθ)) exp(−iH₀θ).

Here θ is the earlier time of the evolution operator, so the second equation of (2) applies. At θ = 0,

iλ U₊V = i(H₀U₊ − U₊H₀) − ε λ∂_λU₊.

Multiplying by i and rearranging, we find

iε λ∂_λU₊ = U₊H − H₀U₊.   (6)

The sign change in the switching exponent is compensated by the sign change in (2). In both (5) and (6), H stands at the end of the evolution that lies at t = 0, and H₀ stands at the end that lies at infinite time.

4. Joining the two halves

Predict: apply iε λ∂_λ to S = U₊U₋. How many times does H appear?

Answer. It appears twice, once from each half of the time axis. The product rule with (5) and (6) gives

iε λ∂_λS = (U₊H − H₀U₊)U₋ + U₊(HU₋ − U₋H₀)
= 2U₊HU₋ − H₀S − SH₀.

In the diagonal element each H₀ acts on |a⟩ or ⟨a| and becomes E_a. Hence

iε λ∂_λ⟨S⟩ = 2⟨a|U₊(H − E_a)U₋|a⟩.

Wherever ⟨S⟩ ≠ 0 we define

D(ε,λ) = (iε/2) λ∂_λ ln⟨S⟩.   (7)

This includes a neighbourhood of λ = 0, because ⟨S⟩ = 1 there. Dividing the preceding equation by 2⟨S⟩ gives

D = ⟨a|U₊(H − E_a)U₋|a⟩ / ⟨a|U₊U₋|a⟩.   (8)

The factor 1/2 in (1) thus compensates for the two halves of the switching. No limit has been taken so far: (8) holds at finite ε. Its right side would equal ΔE if U₋|a⟩ were proportional to the eigenvector of H that belongs to E(λ). It remains to show that this is what happens as ε → 0.

5. The limit, order by order

Let (5) act on |a⟩:

(H − E_a)U₋|a⟩ = iε λ∂_λU₋|a⟩.   (9)

Insert U₋|a⟩ = Σ_k λ^k|φ_k⟩ with |φ₀⟩ = |a⟩. Since λ∂_λ multiplies λ^k by k, the coefficients obey

(E_a − H₀ + ikε)|φ_k⟩ = V|φ_(k−1)⟩.   (10)

Predict: which component of |φ_k⟩ acquires a new pole at ε = 0 in this step, and how could that pole be removed?

Answer. Along a state |b⟩ ≠ |a⟩ we divide by −ω_b + ikε, which stays away from zero by Premise 3. Along |a⟩ we divide by ikε. Every new pole therefore arises in the component along |a⟩, and we take that component out as a factor:

U₋|a⟩ = c|χ⟩,   c = ⟨U₋⟩,   ⟨a|χ⟩ = 1.

The power series of c begins with 1, so we may divide by it. Substituting in (9) and dividing by c gives

(H − E_a)|χ⟩ = δ|χ⟩ + iε λ∂_λ|χ⟩,   (11)

where δ = iε λ∂_λ ln c.

Project (11) on ⟨a|. The last term drops out because ⟨a|χ⟩ does not depend on λ, and ⟨a|(H₀ − E_a) = 0. What remains is δ = λ⟨a|V|χ⟩.

Next apply the projector Q = 1 − |a⟩⟨a| to (11), and expand |χ⟩ = Σ_k λ^k|χ_k⟩ and δ = Σ_k λ^k δ_k. Here |χ₀⟩ = |a⟩, δ₀ = 0, and the vectors |χ_k⟩ with k ≥ 1 are orthogonal to |a⟩. Comparing powers of λ gives, for k ≥ 1,

δ_k = ⟨a|V|χ_(k−1)⟩,
(E_a − H₀ + ikε)|χ_k⟩ = QV|χ_(k−1)⟩ − Σ_j δ_j|χ_(k−j)⟩,   (12)

with j running from 1 to k − 1.

The second equation lies entirely in the space orthogonal to |a⟩, where all denominators are of the form −ω_b + ikε. By induction on k, every |χ_k⟩ and every δ_k is a rational function of ε without a pole at ε = 0.

At ε = 0, equation (11) reads (H − E_a)|χ⟩ = δ|χ⟩. This is the eigenvalue equation of H, and (12) becomes the Rayleigh–Schrödinger recursion for its solution. Writing ΔE = Σ_k λ^k E⁽ᵏ⁾, we have δ_k → E⁽ᵏ⁾. The resulting relation ΔE = lim iε λ∂_λ ln⟨U₋⟩ is the Gell-Mann–Low formula for one half of the time axis.

Predict: does the bra ⟨a|U₊ in (8) need a new calculation?

Answer. It does not. The adjoint of (6) is

−iε λ∂_λU₊† = H U₊† − U₊†H₀,

which is (5) with ε replaced by −ε. Therefore U₊†|a⟩ = c′|χ(−ε)⟩, where c′ is another scalar series and |χ(−ε)⟩ is the solution of (12) with the sign of ε reversed. The two scalar factors occur in both the numerator and the denominator of (8), and they cancel:

D = ⟨χ(−ε)|(H − E_a)|χ(ε)⟩ / ⟨χ(−ε)|χ(ε)⟩.   (13)

The denominator is a series in λ that begins with 1, and all coefficients above and below are regular at ε = 0. Each coefficient D_k in D = Σ_k λ^k D_k is then regular too. At ε = 0 the ket is an eigenvector of H − E_a with eigenvalue ΔE, so the quotient reduces to ΔE. Thus

lim(ε→0) D_k = E⁽ᵏ⁾ for every k.

This proves (1) as an identity between power series. The poles cancel in every order, and the finite remainder is Rayleigh–Schrödinger perturbation theory.

6. The limit at finite coupling

To obtain (1) without expanding in λ, add the condition that E(λ′) stays separated from the other eigenvalues for all couplings 0 ≤ λ′ ≤ λ. On each half of the time axis the switched Hamiltonian is a finite matrix that depends smoothly on the slow time εt, with derivatives that decay exponentially at large |t|.

Under these conditions the adiabatic theorem applies. It states that U₋|a⟩ and U₊†|a⟩ each equal a phase factor times the normalised eigenvector |ψ⟩ of H, plus a vector whose norm tends to zero with ε. The modulus of ⟨S⟩ then tends to 1, so D is defined for small ε. In (8) the phase factors cancel, and the remainders drop out because H is bounded. Hence D → ⟨ψ|(H − E_a)|ψ⟩ = ΔE. If the level stays isolated up to λ = 1, formula (1) holds at the physical coupling.

7. The working series

Predict: why does (1) contain λ∂_λ? Would (iε/2) ln⟨S⟩ give the shift as well?

Answer. Integrate (7) over λ, starting from ln⟨S⟩ = 0 at λ = 0:

ln⟨S⟩ = −(2i/ε) Σ_k λ^k D_k/k.   (14)

Without the derivative, the kth order would come out as E⁽ᵏ⁾/k. The weight 2/(kε) in (14) is the time integral of exp(−kε|t|), and λ∂_λ supplies the factor k that restores the correct coefficient. Equation (14) also shows that ln⟨S⟩ has at most a simple pole in each order, whereas its exponential can have a pole of order k in ⟨S_k⟩.

To express D through the separate orders of S, write (7) as

D = (iε/2) (λ⟨S₁⟩ + 2λ²⟨S₂⟩ + 3λ³⟨S₃⟩ + …)/(1 + λ⟨S₁⟩ + λ²⟨S₂⟩ + …).

The reciprocal of the denominator is 1 − λ⟨S₁⟩ + λ²(⟨S₁⟩² − ⟨S₂⟩) + …. Multiplying out gives

D₁ = (iε/2)⟨S₁⟩,
D₂ = (iε/2)[2⟨S₂⟩ − ⟨S₁⟩²],
D₃ = (iε/2)[3⟨S₃⟩ − 3⟨S₁⟩⟨S₂⟩ + ⟨S₁⟩³].   (15)

The regularity proved in Section 5 belongs to each bracket multiplied by ε. The terms in a bracket must therefore be combined before the limit is taken.

8. The first two orders written out

Because ⟨V_I(t)⟩ = V_aa at every time, (3) gives

⟨S₁⟩ = −2iV_aa/ε,   D₁ = V_aa.

In second order, insert a complete set of eigenstates of H₀ between the two interactions. The intermediate state |b⟩ carries the phase exp[−iω_b(t₁ − t₂)]. With τ = t₁ − t₂ ≥ 0,

⟨S₂⟩ = −Σ_b |V_ab|² J(ω_b),   (16)

J(ω) = ∫₀^∞ dτ exp(−iωτ) ∫ dt₂ exp(−ε|t₂ + τ| − ε|t₂|).

The sum includes b = a, for which ω_a = 0. The inner integral runs over the whole axis and has three parts. The ranges t₂ < −τ and t₂ > 0 each give exp(−ετ)/(2ε). Between them the integrand is constant, and that range gives τ exp(−ετ). The inner integral is therefore (1/ε + τ) exp(−ετ), and the integral over τ yields

J(ω) = 1/[ε(ε + iω)] + 1/(ε + iω)².   (17)

Predict: what does the term b = a contribute to 2⟨S₂⟩, and what cancels it?

Answer. Since J(0) = 2/ε², it contributes −4V_aa²/ε². This equals ⟨S₁⟩², so the subtraction in (15) removes the reference state from the sum. Let a prime denote omission of b = a. Then D₂ = −iε Σ′ |V_ab|² J(ω_b), and making the denominators real gives

D₂ = −Σ′ |V_ab|² [ω_b(ω_b² + 3ε²) + 2iε³]/(ω_b² + ε²)².   (18)

The limit can be taken term by term in this finite sum:

E⁽¹⁾ = V_aa,   E⁽²⁾ = −Σ′ |V_ab|²/ω_b.   (19)

These are the first two Rayleigh–Schrödinger energies.

Equation (18) also fixes the rate of convergence. With ρ = ε/ω_b, each term is its limiting value times (1 + 3ρ² + 2iρ³)/(1 + ρ²)². The real part of this factor differs from 1 by ρ²(1 − ρ²)/(1 + ρ²)², whose modulus is at most ρ². The modulus of the imaginary part is at most 2|ρ|³. If |a⟩ is the lowest state, all terms of E⁽²⁾ have the same sign. With ω_min the smallest excitation energy, it follows that

|Re D₂ − E⁽²⁾| ≤ (ε/ω_min)² |E⁽²⁾|,
|Im D₂| ≤ 2(ε/ω_min)³ |E⁽²⁾|.   (20)

9. An interaction linear in the photon field

Predict: take V = V_T, and let |a⟩ contain no photons. Which of the ⟨S_k⟩ vanish, and what replaces (15)?

Answer. Each factor V_T creates or annihilates one photon. An odd number of such steps cannot restore the initial photon number, so all odd orders vanish. Then

ln⟨S⟩ = λ²⟨S₂⟩ + λ⁴(⟨S₄⟩ − ⟨S₂⟩²/2) + …

The operation λ∂_λ multiplies these terms by 2 and 4. At λ = 1,

ΔE = lim(ε→0) (iε/2)[2⟨S₂⟩ + 4⟨S₄⟩ − 2⟨S₂⟩² + …].   (21)

This form rests on the vanishing of the odd orders. For an interaction with V_aa ≠ 0 we need (15).

The cancellation in fourth order can be followed in a model with two states. Let |a⟩ have no photon, and let |b⟩ have one photon and lie higher by ω. Let V_ab = V_ba = v be real, with V_aa = V_bb = 0. Put z = iε, d₁ = z − ω and d₃ = 3z − ω. By (10), each |φ_k⟩ has a single component x_k, along |b⟩ for odd k and along |a⟩ for even k:

x₁ = v/d₁,   x₂ = vx₁/(2z),   x₃ = vx₂/d₃,   x₄ = vx₃/(4z).

By (6), the coefficients of ⟨a|U₊ obey the transpose of (10). Since V is symmetric here, they have the same components. Collecting powers of λ in ⟨a|U₊U₋|a⟩ gives

⟨S₂⟩ = 2x₂ + x₁²,   ⟨S₄⟩ = 2x₄ + 2x₁x₃ + x₂².

The first of these equals −v²J(ω), in agreement with (16). The fourth-order combination is

4⟨S₄⟩ − 2⟨S₂⟩² = (8x₄ − 4x₂²) + 8x₁(x₃ − x₁x₂) − 2x₁⁴.

Predict: both x₄ and x₂² have double poles at z = 0. What is left of them in the first bracket?

Answer. A simple pole is left. Using 1/d₃ − 1/d₁ = −2z/(d₁d₃), we find

8x₄ − 4x₂² = [v⁴/(z²d₁)](1/d₃ − 1/d₁) = −2v⁴/(z d₁²d₃).

The same difference turns the second term into −8v⁴/(d₁³d₃). Multiplication by z/2 gives

D₄ = −v⁴/(d₁²d₃) − 4z v⁴/(d₁³d₃) − z v⁴/d₁⁴.

As z → 0, both d₁ and d₃ tend to −ω, and D₄ → v⁴/ω³. Direct diagonalisation of the two-state Hamiltonian gives

ΔE = [ω − √(ω² + 4λ²v²)]/2 = −λ²v²/ω + λ⁴v⁴/ω³ + …,

which agrees with (21) in both orders.

10. Numerical illustration: the ground state of Li⁺

The proof used no property of H₀ and V beyond their being time-independent finite Hermitian matrices with an isolated reference level. We may therefore apply it to the following assumed model of Li⁺. Two nonrelativistic electrons move around a fixed point nucleus of charge Z = 3. They interact through the instantaneous Coulomb repulsion, with no photons and no pairs. In atomic units, with energies in hartree,

H₀ = −∇₁²/2 − ∇₂²/2 − Z/r₁ − Z/r₂,   V = 1/r₁₂.

The reference state is the 1s² spin singlet. Its spatial function is proportional to exp[−Z(r₁ + r₂)], and E_a = −Z².

Predict: does (15) or (21) apply?

Answer. The repulsion is positive, so V_aa > 0 and ⟨S₁⟩ does not vanish. We need (15), whose first two orders are V_aa and (18).

To meet Premise 2, introduce the scaled coordinates

s = Z(r₁ + r₂),   q = Z(r₁ − r₂),   u = Zr₁₂,

and project H₀ and V on an assumed basis of twelve functions f exp(−s), where

f = s^l q^m u^n,   l = 0, 1;   m = 0, 2;   n = 0, 1, 2.

Even powers of q make the spatial functions symmetric, as the singlet requires. The choice f = 1 is the reference state, which thus remains an eigenstate after the projection. The first excited level of the unprojected H₀ has one electron in the second shell and lies 3Z²/8 higher. By the Rayleigh–Ritz principle the projection cannot lower it, so Premise 3 holds.

For functions of these three coordinates, the volume element is proportional to r₁r₂r₁₂ dr₁ dr₂ dr₁₂, and hence to u(s² − q²) ds dq du. All integrands are even in q, so we restrict to q ≥ 0 and drop a common constant. Let [X] denote the integral of X exp(−2s) over 0 ≤ q ≤ u ≤ s < ∞. For two basis polynomials f and g, the overlap is N_fg, the matrix of V is ZW_fg, and the matrix of H₀ − E_a is Z²T_fg, with

N_fg = [u(s² − q²) fg],
W_fg = [(s² − q²) fg],
T_fg = [u(s² − q²)(f_s g_s + f_q g_q + f_u g_u) + s(u² − q²)(f_s g_u + f_u g_s) + q(s² − u²)(f_q g_u + f_u g_q)].   (22)

Subscripts on f and g denote partial derivatives. To obtain T, integrate by parts and use the eigenvalue equation of exp(−s). This leaves the integral of exp(−2s)(∇₁f·∇₁g + ∇₂f·∇₂g)/2. The chain rule then gives (22), because the triangle formed by the nucleus and the electrons has angles at the electrons with cosines (u² + sq)/(u(s + q)) and (u² − sq)/(u(s − q)).

Every entry of (22) is a sum of monomial integrals. Integrating over q, then u, then s gives

[s^A q^B u^C] = (A + B + C + 2)!/(2^(A+B+C+3) (B + 1)(B + C + 2)).   (23)

For f = g = 1 this yields N_fg = 1/2 and W_fg = 5/16. Their ratio gives the first-order shift

E⁽¹⁾ = V_aa = 5Z/8 = 1.875 hartree.

The unperturbed states of the model solve T y_b = w_b N y_b, with the columns y_b normalised by y_bᵀN y_b = 1. In terms of them,

ω_b = Z²w_b,   V_ab = Z y_aᵀW y_b.

The smallest excitation energy is ω_min = 3.519 hartree.

Predict: how does E⁽²⁾ depend on Z? And how does the unsubtracted term iε⟨S₂⟩ behave when ε is reduced?

Answer. In (19) the factor Z² in |V_ab|² cancels the factor Z² in ω_b, so E⁽²⁾ is independent of Z. The unsubtracted term is iε⟨S₂⟩ = D₂ − 2iV_aa²/ε, whose imaginary part diverges as 1/ε. Evaluating (16) and (18) for three switching rates gives the following values, all in hartree.

ε = 1:   Im(iε⟨S₂⟩) = −7.034,   Re D₂ = -0.162409,   Im D₂ = −0.00266

ε = 0.1:   Im(iε⟨S₂⟩) = −70.31,   Re D₂ = -0.157439,   Im D₂ = −3.04 × 10⁻⁶

ε = 0.01:   Im(iε⟨S₂⟩) = −703.1,   Re D₂ = -0.157378,   Im D₂ = −3.04 × 10⁻⁹

The subtraction of ⟨S₁⟩² removes the growing term, and D₂ approaches a real limit within the bounds (20). That limit is, by (19),

E⁽²⁾ = -0.157378 hartree.

At λ = 1 the level shift of the twelve-function model through second order is

E⁽¹⁾ + E⁽²⁾ = 1.7176 hartree = 46.74 eV,

and the ground-state energy to this order is

−Z² + 5Z/8 + E⁽²⁾ = -7.2824 hartree.

Diagonalising H₀ + V in the same basis gives -7.2797 hartree. The difference, 0.0027 hartree, is the part of the model's level shift that lies beyond second order.